\section*{The Junction Factor in Tunnelling Through Two Thick Dielectric Layers}

\section{Tunnelling through an abrupt dielectric junction}

Two dielectric layers, each 2 nm thick, present barriers of 1 eV and 4 eV to an electron whose effective mass is 0.8 in the first and 0.2 in the second, in units of the free mass. Barrier times mass is the same in both, so the wave decays at the same rate throughout. Yet numerical integration of the wave equation gives a transmission that is 0.640 of the value obtained from the decay exponent and the two electrode edges. If the change of material is spread smoothly over 8 nm, and the added length is counted in the exponent, the ratio rises to 0.985. The missing 36\% therefore belongs to the abruptness of the junction, and, with the matching rule adopted below, it depends on something other than the decay constant.

\subsection{Wave equation and matching}

Take one band with parabolic dispersion in each material, motion along $x$ only, and conserved energy $E$. Let $m(x)$ be the effective mass in units of the free mass $m_0$, $V(x)$ the band edge, and $U=V-E$. The effective-mass equation, multiplied by $-2m_0/\hbar^2$, is
\begin{equation}
\phi'=CU\psi,\qquad \phi\equiv\frac{\psi'}{m},\qquad C=\frac{2m_0}{\hbar^2}=26.25\ \mathrm{eV^{-1}\,nm^{-2}} .
\label{wave}
\end{equation}
Integrating the first relation over a vanishing interval around a junction gives no jump in $\phi$, because $U\psi$ is finite. Since $\psi'=m\phi$ is then finite too, $\psi$ has no jump either. Both $\psi$ and $\phi$ are continuous. This matching rule is part of the model; a different rule at the interface can give a different junction factor. For example, continuity of $\psi/\sqrt m$ and $\psi'/\sqrt m$ also conserves the current, but it makes $\psi'/\psi$ continuous, so the junction responds only to a change of decay rate and the opening example would have no junction correction at all.

The current is $(\hbar/m_0)\,\mathrm{Im}(\psi^*\phi)$. It is constant, because $(\psi^*\phi)'=m|\phi|^2+CU|\psi|^2$ is real.

In a flat layer with $U>0$ the solutions are $e^{\mp\kappa x}$, with
\begin{equation}
\kappa=\sqrt{CmU},\qquad q=\frac{\kappa}{m}=\sqrt{\frac{CU}{m}},\qquad \phi=\mp q\,\psi .
\label{q}
\end{equation}
The upper sign is the wave that decays to the right. In an electrode with kinetic energy $K=-U>0$, the waves $e^{\pm ikx}$ have $\phi=\pm iv\psi$, with $v=k/m=\sqrt{CK/m}$. Both $q$ and $v$ are in nm$^{-1}$.

\subsection{The three interfaces}

Layer 1 has thickness $d_1$ and layer 2 has thickness $d_2$. Suppose first that each layer is so thick that a wave sent back from one interface is negligible when it reaches the previous one.

At the junction, a decaying wave of unit amplitude arrives from layer 1. It produces a wave of amplitude $r$ that decays back to the left, and a wave of amplitude $t$ that decays into layer 2. Continuity of $\psi$ and $\phi$ requires
\begin{equation}
1+r=t,\qquad -q_1(1-r)=-q_2t .
\end{equation}
Inserting the first relation in the second gives $q_1(1-r)=q_2(1+r)$, so
\begin{equation}
r=\frac{q_1-q_2}{q_1+q_2},\qquad t=\frac{2q_1}{q_1+q_2}.
\label{rt}
\end{equation}
A single decaying wave carries no current, so $|t|^2$ is a ratio of squared amplitudes and not a probability. It exceeds one when $q_1>q_2$.

At the left electrode, an incident wave of unit amplitude and a reflected one of amplitude $r_L$ join the decaying wave $t_L$:
\begin{equation}
1+r_L=t_L,\qquad iv_L(1-r_L)=-q_1t_L .
\end{equation}
With $r_L=t_L-1$ this becomes $2iv_L=(iv_L-q_1)t_L$. At the right electrode, a unit decaying wave and a returned wave $\rho_R$ join an outgoing wave $t_R$:
\begin{equation}
1+\rho_R=t_R,\qquad -q_2(1-\rho_R)=iv_Rt_R ,
\end{equation}
so that $2q_2=(q_2-iv_R)t_R$. Hence
\begin{equation}
t_L=\frac{2v_L}{v_L+iq_1},\qquad t_R=\frac{2q_2}{q_2-iv_R},\qquad
\rho_R=\frac{q_2+iv_R}{q_2-iv_R}.
\label{edges}
\end{equation}

The transmitted amplitude is $t_L\,e^{-\kappa_1d_1}\,t\,e^{-\kappa_2d_2}\,t_R$. The current in an electrode is proportional to $v$ times the squared amplitude, so
\begin{align}
T&=\frac{v_R}{v_L}\,|t_L\,t\,t_R|^2e^{-S},\qquad S=2\kappa_1d_1+2\kappa_2d_2,\nonumber\\
&=\frac{v_R}{v_L}\,\frac{4v_L^2}{v_L^2+q_1^2}\,\frac{4q_1^2}{(q_1+q_2)^2}\,\frac{4q_2^2}{q_2^2+v_R^2}\,e^{-S}.
\label{product}
\end{align}
The numerator contains $v_Lv_Rq_1^2q_2^2$. Giving one factor $q_1$ to the left edge, one factor $q_2$ to the right edge, and the remaining $q_1q_2$ to the junction yields
\begin{equation}
T=F_L\,J\,F_R\,e^{-S},\qquad J=\frac{4q_1q_2}{(q_1+q_2)^2},\qquad
F_{L}=\frac{4v_{L}q_{1}}{v_{L}^2+q_{1}^2},\quad F_R=\frac{4v_Rq_2}{v_R^2+q_2^2}.
\label{main}
\end{equation}
If the layers are identical, $J=1$ and the usual thick single-barrier result remains. The grouping is so far a choice; comparison with a graded junction will justify it.

\subsection{How thick is thick}

The neglected returns can be summed. Let $a_i$ and $b_i$ be the amplitudes, taken at the junction, of the right-decaying and left-decaying waves in layer $i$, and let $X_i=e^{-2\kappa_id_i}$. A round trip through layer 2 gives $b_2=\rho_RX_2a_2$. A wave reaching the junction from the right obeys (\ref{rt}) with the labels exchanged: it is reflected with $-r$ and transmitted with $1-r$. Therefore
\begin{equation}
a_2=(1+r)a_1-r\,b_2,\qquad b_1=r\,a_1+(1-r)b_2 .
\label{scatter}
\end{equation}
The first relation gives $(1+r)a_1=(1+r\rho_RX_2)a_2$. Multiplying the second by $1+r$ and using this,
\begin{equation}
(1+r)b_1=\left[r+r^2\rho_RX_2+(1-r^2)\rho_RX_2\right]a_2=(r+\rho_RX_2)a_2 .
\end{equation}
At the left edge a returning wave is reflected with $\rho_L=(q_1+iv_L)/(q_1-iv_L)$, by the same algebra as for $\rho_R$, so $a_1=t_Le^{-\kappa_1d_1}+\rho_LX_1b_1$. Multiplying by $1+r=t$ and substituting,
\begin{equation}
D\,a_2=t\,t_L\,e^{-\kappa_1d_1},\qquad
D=1-r\rho_LX_1+r\rho_RX_2-\rho_L\rho_RX_1X_2 .
\label{D}
\end{equation}
For flat layers of any thickness, the transmission is thus (\ref{main}) divided by $|D|^2$. Because $|\rho_L|=|\rho_R|=1$,
\begin{equation}
|D-1|\le |r|(X_1+X_2)+X_1X_2 ,
\label{bound}
\end{equation}
and ``thick'' means that the right side is much less than one.

As a test, the materials of the opening example were cut to 0.10 nm and 0.15 nm, between electrodes of unit mass with kinetic energies 1 eV and 5 eV. The thick-layer formula gives $T=0.2059$, and $|D|^2=1.0209$ brings it to 0.2016, the value found by integrating (\ref{wave}). The error of the thick formula is 2\% here although the bound (\ref{bound}) is about 0.5. The complex terms in $D$ happen to leave its modulus near one, which cannot be relied on for other thin stacks.

The thick result also fails near the top of a barrier. As $U_2\to0$, $q_2\to0$ and (\ref{main}) predicts a vanishing $J$; but $\kappa_2\to0$ as well, so $X_2\to1$ and the returns must be kept.

\subsection{What WKB does at the same place}

Let $V$ and $m$ now vary slowly, and write $\psi=A\,e^{\sigma\int\kappa\,dx}$ with $\sigma=\pm1$. Then $\phi=(A'/m+\sigma qA)e^{\sigma\int\kappa\,dx}$. Differentiating once more and inserting the result in (\ref{wave}),
\begin{equation}
\left(\frac{A'}{m}\right)'+\sigma\left[(qA)'+qA'\right]+\kappa qA=CUA .
\end{equation}
Here $\sigma\kappa A'/m=\sigma qA'$ has been used. The last terms on the two sides cancel, since $\kappa q=CU$. WKB drops the first term, which is small when $A$ and $m$ change little over a decay length. What remains is $2qA'+q'A=0$, or $(qA^2)'=0$, and
\begin{equation}
\psi_\pm=q^{-1/2}\exp\left(\pm\int\kappa\,dx\right).
\label{wkb}
\end{equation}

Across a slowly graded junction the squared amplitude of the decaying wave thus changes by $q_1/q_2$, apart from the exponential. Across an abrupt one it changes by $t^2$. The ratio is
\begin{equation}
\frac{t^2}{q_1/q_2}=\frac{4q_1^2}{(q_1+q_2)^2}\,\frac{q_2}{q_1}=\frac{4q_1q_2}{(q_1+q_2)^2}=J .
\label{ratio}
\end{equation}
Replacing $t^2$ by $q_1/q_2$ in (\ref{product}) gives $F_LF_Re^{-S}$, with $S=2\int\kappa\,dx$. This justifies the grouping in (\ref{main}): $J$ is what WKB misses at the junction, while $F_L$ and $F_R$ are what the bare exponential $e^{-S}$ misses at the electrodes.

The passage between the two limits was followed by inserting a ramp of width $w$ between the 2 nm layers of the opening example, with both $U$ and $m$ following the profile $10u^3-15u^4+6u^5$, $u=x/w$. The factor $T/(F_LF_Re^{-S})$, with $T$ integrated numerically and the ramp included in $S$, is
\begin{center}
\begin{tabular}{lccccc}
$w$ (nm) & 0.0001 & 0.1 & 0.3 & 1 & 8\\
factor & 0.640 & 0.698 & 0.780 & 0.898 & 0.985
\end{tabular}
\end{center}
The intermediate entries depend on the profile: at 0.3 nm a linear ramp gives 0.82, and the same smooth profile applied to $1/m$ instead of $m$ gives 0.76; at 8 nm these give 0.989 and 0.981. The decay length outside the ramp is $1/\sqrt{26.25\times0.8}=0.22$ nm. A ramp of about that width already removes part of the correction. Since $q$ changes fourfold, the mean of $|q'|/(q\kappa)$ over the ramp is somewhat below $\ln4/(4.6\,w)$ with $w$ in nm, because $\kappa$ is larger inside the ramp than outside; this estimate is 0.3 at 1 nm and 0.04 at 8 nm, and WKB becomes good as this number becomes small.

\subsection{Layers in an electric field}

In a field, $U$ slopes within each layer. For two solutions $f,g$ of (\ref{wave}) the quantity $W(f,g)=f\phi_g-g\phi_f$ is constant, because
\begin{equation}
W'=m\phi_f\phi_g+fCUg-m\phi_g\phi_f-gCUf=0 .
\end{equation}
To leading order the functions (\ref{wkb}) have $\phi_\pm=\pm q\psi_\pm$, so $W(\psi_-,\psi_+)=2q\psi_-\psi_+=2$. Let the solution be $A\psi_-^{(1)}+G\psi_+^{(1)}$ in layer 1 and $B\psi_-^{(2)}$ in layer 2, with the integrals in the exponents started at the junction. Taking $W$ with $\psi_+^{(1)}$ removes $G$, and evaluating it at the junction gives
\begin{equation}
2A=B\,(q_1q_2)^{-1/2}(q_1+q_2)\quad\Longrightarrow\quad
\left|\frac BA\right|^2=\frac{4q_1q_2}{(q_1+q_2)^2}.
\label{field}
\end{equation}
The same $J$ holds, with $q_1$ and $q_2$ taken on the two sides of the junction. Likewise, $F_L$ and $F_R$ use the values of $q$ at the electrodes.

The first neglected term in $\phi_\pm/\psi_\pm$ is $-q'/(2qm)$. Relative to $q$ it has size $|q'|/(2q\kappa)=|U'|/(4U\kappa)$, since $q\propto U^{1/2}$ at fixed mass. It is proportional to the slope, and terms of the same order arise at the electrodes. The next correction to the exponent inside a layer goes as the slope squared times the thickness, and is comparable when the barrier changes appreciably across the layer. Correcting $J$ alone would therefore not improve $T$ consistently: in the first example below that correction is $+0.6\%$ while the total error is $-1.8\%$.

With the end barriers held fixed, the error should then fall as the inverse of the length. For barriers falling from 4 to 3 eV (mass 1) and from 3 to 1 eV (mass 0.1), where $J=0.730$, the integrated $T$ lies below the formula by 1.8\% of the formula's value at thicknesses of 4 and 12 nm, and by 0.95\% when both are doubled.

\subsection{Reading the factor}

From (\ref{rt}), $J=1-r^2$. It is at most one and unchanged when the layers are exchanged. The number $q$ is the ratio $|\phi/\psi|$ that a purely decaying wave demands. If the two layers demand different ratios, a left-decaying wave of relative amplitude $r$ must be added in layer 1 to meet both conditions. The transmission is then lower by the fraction $r^2$ than for a slowly graded junction with the same exponent.

With $s=q_2/q_1$, $J=4s/(1+s)^2$. A small mismatch $s=1+\delta$ gives $J\approx1-\delta^2/4$; a large one, $s\ll1$, gives $J\approx4s$. By (\ref{q}),
\begin{equation}
s^2=\frac{U_2/m_2}{U_1/m_1},
\label{s}
\end{equation}
whereas the decay constant contains the product $mU$. In the opening example the products agree but $s^2=(4/0.2)/(1/0.8)=16$, so $s=4$ and $J=16/25=0.64$, as found. Conversely, barriers of 3 and 1.5 eV with masses 0.5 and 0.25 have different $\kappa$ but equal $q$, and the integrated junction factor is 1.000.

For $J$ to fall below 0.9, $|r|$ must exceed 0.316, which requires the two values of $U/m$ to differ by a factor above 3.7. At flat band and fixed energy, $J$ does not depend on thickness: it shifts a plot of $\ln T$ against thickness without changing its slope.

\subsection{A high-k gate stack}

Consider 1 nm of SiO$_2$ and 3 nm of HfO$_2$ between silicon and a metal. Rough typical inputs are band offsets of 3.1 and 1.5 eV from the silicon conduction band and masses of 0.5 and 0.15. The electron has 0.1 eV in silicon, with normal mass 0.92; the metal has mass 1 and a band bottom 5 eV below the silicon band edge.

At flat band $U_1=3.0$ eV and $U_2=1.4$ eV, so
\begin{align}
\kappa_1&=\sqrt{26.25\times0.5\times3.0}=6.27\ \mathrm{nm^{-1}},&
q_1&=6.27/0.5=12.5\ \mathrm{nm^{-1}},\nonumber\\
\kappa_2&=\sqrt{26.25\times0.15\times1.4}=2.35\ \mathrm{nm^{-1}},&
q_2&=2.35/0.15=15.7\ \mathrm{nm^{-1}}.
\end{align}
The exponent is $S=2(6.27\times1+2.35\times3)=26.6$. With $v_L=1.69$ and $v_R=11.6$ nm$^{-1}$,
\begin{equation}
F_L=0.529,\qquad J=0.988,\qquad F_R=1.91,\qquad T=2.7\times10^{-12}.
\end{equation}
Integration of the wave equation confirms this $T$. Returns between interfaces are negligible, since $X_1$ and $X_2$ are below $10^{-5}$.

The correction is only 1.2\%, although the barriers differ by a factor of two: HfO$_2$ has both the lower barrier and the lower mass, and (\ref{s}) contains their quotient. In this stack $J$ is equivalent to $-\ln J/(2\kappa_2)=0.003$ nm of HfO$_2$. The bare exponential $2.7\times10^{-12}$ is also nearly right, but because $F_L$ and $F_R$ almost cancel for these inputs.

With 5 MV/cm in the SiO$_2$ and 0.98 MV/cm in the HfO$_2$, at the same energy in silicon, the barriers at the junction are 2.5 and 0.9 eV. Then $s^2=6/5$ and $J=0.998$. The formula gives $T=2.08\times10^{-10}$, 1.0\% below the integrated value. The error from the slopes now exceeds the junction correction itself.

Real stacks depart from the model by far more than $1-J$. At flat band, an HfO$_2$ mass of 0.10 instead of 0.15 multiplies $T$ by 12 and lowers $J$ to 0.956; a mass of 0.20 multiplies $T$ by 0.12. If the quoted masses are band-edge masses, two-band dispersion with rough gaps of 9.0 and 5.8 eV raises $e^{-S}$ about 60-fold; for masses fitted to a parabolic model this would count the effect twice. The image force at the metal raises $e^{-S}$ by a factor of about 2.3. Under bias, replacing 0.1 eV by 0.245 eV, the lowest level of an unscreened triangular well at the silicon surface, raises $T$ sixfold; if the surface electrons themselves screen the field, a one-subband estimate gives about 0.21 eV and a fourfold rise. Grading the junction over 0.3 nm moves $J$ only to between 0.990 and 0.993, depending on the profile, though effective-mass theory is itself doubtful on that scale. The assumption of a direct elastic path may fail most seriously: a crude estimate with $10^{11}$ traps per cm$^2$ at the electron's energy, each midway in the exponent and with an assumed capture area $1/\kappa_2^2$, makes the trap path about $10^2$ times stronger; the choice of area alone can change this by a factor of several. The fields are a half and a quarter of rough breakdown values. The value of $J$ also rests on the matching rule: with $\psi/\sqrt m$ and $\psi'/\sqrt m$ continuous at the junction it would be 0.79 instead of 0.988, still a small change beside the factors above. For these inputs $J$ can be set to one; with $\psi$ and $\psi'/m$ continuous, it deserves keeping where $U/m$ changes severalfold across a sharp junction and the exponent is known well enough for the difference to show.

\section*{Table of computed values}
\begin{verbatim}
ROUND-PARAMETER TESTS
equal kappa, masses 0.8/0.2: J integrated 0.64000
equal kappa, masses 0.8/0.2: J formula 0.64000
equal q, unequal kappa: J integrated 1.000000
thin stack 0.10+0.15 nm: T integrated 0.20165
thin stack: thick-layer formula T 0.20587
thin stack: |D|^2 1.02094
graded width 0.0001 nm: junction factor 0.6401
graded width 0.1 nm: junction factor 0.6983
graded width 0.3 nm: junction factor 0.7802
graded width 1 nm: junction factor 0.8976
graded width 8 nm: junction factor 0.9854
sloping stack: J 0.7301
sloping stack: relative error, stretch 8: -0.01811
sloping stack: relative error, stretch 16: -0.00948
GATE STACK, FLAT BAND (rough inputs)
thickness SiO2 1.0 nm, HfO2 3.0 nm; energy 0.1 eV
offsets 3.1, 1.5 eV; masses 0.5, 0.15 m0
Si normal mass 0.92 m0; metal band depth 5.0 eV
C = 26.2468 1/(eV nm^2)
kappa1 6.2746, kappa2 2.3477 1/nm
q1 12.5491, q2 15.6515 1/nm
v_L 1.6891, v_R 11.5697 1/nm
exponent S 26.6355; exp(-S) 2.7061e-12
F_L 0.5288, J 0.98790, F_R 1.9120
T formula 2.70296e-12, T integrated 2.70296e-12
internal reflection X1 3.55e-06, X2 7.63e-07
GATE STACK UNDER BIAS
fields SiO2 5.00, HfO2 0.975 MV/cm
permittivities SiO2 3.9, HfO2 20.0, Si 11.7
voltage across stack 0.7925 V
S 22.3303, F_L 0.5288, J 0.99793, F_R 1.9654
T formula 2.0792e-10, T integrated 2.0998e-10
relative error of formula -0.0098
NEGLECTED EFFECTS (flat band unless stated)
1 - J for comparison: 0.01210
grading over 0.3 nm: J becomes 0.99191, T times 0.998
HfO2 mass 0.10: J 0.9564, T times 11.9
HfO2 mass 0.20: J 0.9985, T times 0.118
image force at metal, fast permittivity 4.5: exp(-S) times 2.34
two-band dispersion, gaps 9.0, 5.8 eV: exp(-S) times 61.6
thermal spread at 300 K (kT 0.02585 eV): T times 1.407
transverse energy kT: J 0.98733, T times 1.001
Si normal mass 0.19: T times 2.060
biased Si surface level 0.2450 eV: T times 5.95
traps 1e11 per cm2, crude trap/direct ratio 1.1e+02
field/rough breakdown: SiO2 0.50 (10 MV/cm), HfO2 0.24 (4 MV/cm)
\end{verbatim}
